# Voltage-Scaling Window for Two-Current Self-Reference Reading of a Magnetic Tunnel Junction

## Problem

A memory cell consists of a magnetic tunnel junction in series with a select transistor of resistance $R_T$. Its state is read without rewriting it. A current $I_1$ is applied and the bit-line voltage $V_1$ is held on a capacitor. A larger current $I_2=\beta I_1$, $\beta>1$, then gives the voltage $V_2$. A comparator takes the sign of

$$D=V_1-\alpha V_2 ,$$

where $\alpha>0$ is a fixed voltage-scaling factor. The parallel resistance $R_P$ and $R_T$ do not depend on current. The antiparallel resistance falls from $R_{A1}$ at $I_1$ to $R_{A2}<R_{A1}$ at $I_2$.

1. Find all $\alpha$ for which the two states give opposite signs of $D$.
2. Find the $\alpha$ that makes the smaller of the two signal margins as large as possible, and that margin.
3. With $I_2$ fixed, find the condition for the best $I_1$.
4. Evaluate the results for a junction of diameter 60 nm and resistance-area product $6.0\ \Omega\,\mu\mathrm{m}^2$, with $R_T=1000\ \Omega$, $I_1=30\ \mu$A, $I_2=50\ \mu$A and
$$R_A(V)=R_P\left[1+\frac{T_0}{1+V^2/V_h^2}\right],\qquad T_0=120\%,\quad V_h=0.50\ \mathrm V,$$
where $V$ is the junction voltage. Estimate the effects that the model neglects.

## Solution

### 1. The window

The bit-line voltage is the current times the total series resistance. For the parallel state (P) and the antiparallel state (A),

$$V_{1P}=I_1(R_P+R_T),\qquad V_{2P}=\beta I_1(R_P+R_T),$$
$$V_{1A}=I_1(R_{A1}+R_T),\qquad V_{2A}=\beta I_1(R_{A2}+R_T).$$

The comparator inputs are therefore

$$D_P=I_1(R_P+R_T)(1-\alpha\beta),$$
$$D_A=I_1\left[(R_{A1}+R_T)-\alpha\beta(R_{A2}+R_T)\right].$$

All prefactors are positive, so $D_P<0$ means $\alpha>1/\beta$, and $D_A>0$ means $\alpha<V_{1A}/V_{2A}$. Both hold when

$$\boxed{\frac1\beta<\alpha<\frac1\beta\,\frac{R_{A1}+R_T}{R_{A2}+R_T}}$$

The other polarity, $D_P>0$ and $D_A<0$, would need $\alpha<1/\beta$ and $\alpha>V_{1A}/V_{2A}$. Since $R_{A1}>R_{A2}$, the second number exceeds $1/\beta$, and no $\alpha$ satisfies both. The boxed window is thus the complete answer. Its ends are excluded because one of the inputs vanishes there.

The lower edge contains no resistance: a constant resistance scales both readings equally, whatever its value. Cells with different $R_P$ share this edge, while their upper edges differ. If $R_A$ is also independent of current, the edges coincide and the method fails.

If the larger current is applied first, then $\beta<1$ and $R_{A2}>R_{A1}$. The edges change order and the polarity reverses: $V_{1A}/V_{2A}<\alpha<1/\beta$ gives $D_P>0$ and $D_A<0$.

### 2. Equal margins

Define the margins as the distances of the inputs from zero on the correct side:

$$m_P=\alpha V_{2P}-V_{1P},\qquad m_A=V_{1A}-\alpha V_{2A}.$$

The first rises with $\alpha$ and the second falls, so the smaller one is largest where they cross. Setting $m_P=m_A$ gives $\alpha(V_{2P}+V_{2A})=V_{1P}+V_{1A}$, or

$$\alpha^*=\frac{V_{1P}+V_{1A}}{V_{2P}+V_{2A}} .$$

Inserting this in $m_P$ and using a common denominator,

$$m^*=\frac{V_{2P}(V_{1P}+V_{1A})-V_{1P}(V_{2P}+V_{2A})}{V_{2P}+V_{2A}}
=\frac{V_{2P}V_{1A}-V_{1P}V_{2A}}{V_{2P}+V_{2A}} .$$

The numerator is $I_1I_2(R_P+R_T)[(R_{A1}+R_T)-(R_{A2}+R_T)]$, and the denominator is $I_2(R_P+R_{A2}+2R_T)$. Hence

$$m^*=I_1\,\frac{(R_P+R_T)(R_{A1}-R_{A2})}{R_P+R_{A2}+2R_T}.$$

The signal comes from the fall $R_{A1}-R_{A2}$, not from the much larger difference between the two states. If the comparator needs a margin greater than $e$ on each side, the conditions $m_P>e$ and $m_A>e$ narrow the window to

$$\frac{V_{1P}+e}{V_{2P}}<\alpha<\frac{V_{1A}-e}{V_{2A}},$$

which is empty when $e\ge m^*$.

### 3. The best first current

With $I_2$ fixed, $R_{A2}$ is fixed and $m^*$ depends on $I_1$ through

$$g(I_1)=I_1\left[R_A(I_1)-R_A(I_2)\right]=V_J(I_1)-I_1R_A(I_2),$$

where $V_J(I)=IR_A(I)$ is the antiparallel junction voltage. Setting $g'(I_1)=0$ gives

$$\left.\frac{dV_J}{dI}\right|_{I_1}=R_A(I_2)=\frac{V_J(I_2)}{I_2}.$$

The tangent at $I_1$ is parallel to the chord from the origin to the second reading point. The factor $\alpha$ must be reset to $\alpha^*$ for each $I_1$.

To see whether this point is unique, write $c^2=V_h^2(1+T_0)$. The given junction law becomes

$$I=\frac{V}{R_P}\,\frac{V^2+V_h^2}{V^2+c^2}=\frac1{R_P}\left[V-\frac{T_0V_h^2V}{V^2+c^2}\right],$$

and differentiation gives

$$\frac{dI}{dV}=\frac1{R_P}\left[1-\frac{T_0V_h^2(c^2-V^2)}{(V^2+c^2)^2}\right],\qquad
\frac{d^2I}{dV^2}=\frac{2T_0V_h^2V(3c^2-V^2)}{R_P(V^2+c^2)^3}.$$

The subtracted term in the first derivative is at most $T_0V_h^2/c^2=T_0/(1+T_0)<1$, so $I$ rises with $V$ and each current has one voltage. Hence $V_{1A}<V_{2A}$, the upper edge lies below 1, and a passive divider can supply $\alpha$, provided it draws negligible current from the bit line. A resistive divider of total resistance $R_D$ connected during the second read moves the lower edge to $(1/\beta)[1+(R_P+R_T)/R_D]$, which depends on the cell. With the numbers of part 4 and $\alpha=0.6158$, $m_P$ falls from 2.46 mV to about 1.5 mV for $R_D=300$ kΩ and turns negative for $R_D=100$ kΩ. The second derivative is positive for $0<V<\sqrt3\,c\approx1.28$ V. There $V_J(I)$ is concave, and so is $g$. As $g$ vanishes at $I_1=0$ and $I_1=I_2$, it has a single maximum between them.

At small bias, $V\simeq IR_P(1+T_0)$ and the resistance falls quadratically, $R_A\simeq R_0-qI^2$ with $q>0$. Then

$$g=qI_1(I_2^2-I_1^2),\qquad g'=q(I_2^2-3I_1^2)=0,\qquad I_1=\frac{I_2}{\sqrt3}.$$

A different law, $R_A=R_0-kI$ with $k>0$, would give $g=kI_1(I_2-I_1)$ and $I_1=I_2/2$. The best current ratio therefore depends on the shape of the fall.

### 4. Numbers

The parallel resistance is the resistance-area product divided by the area:

$$R_P=\frac{6.0\ \Omega\,\mu\mathrm m^2}{\pi(0.060\ \mu\mathrm m)^2/4}=2122\ \Omega.$$

For the antiparallel state, $V=IR_A(V)$ must be solved at each current. Because $I(V)$ is monotonic, bisection suffices. The solutions are 134.87 mV and 213.75 mV. At the second current, for example,

$$R_{A2}=2122\left[1+\frac{1.20}{1+(0.21375/0.50)^2}\right]\Omega\simeq4275\ \Omega,$$

and $213.75\ \mathrm{mV}/50\ \mu\mathrm A$ gives the same value. At the first current $R_{A1}=4496\ \Omega$, so the fall is $221\ \Omega$. The window is

$$\frac{30}{50}=0.600<\alpha<0.600\times\frac{5496}{5275}=0.625 ,$$

only 4.2% wide relative to its lower edge. The equal-margin setting is

$$\alpha^*=\frac{93.66+164.88}{156.10+263.75}=0.6158,$$

$$m^*=30\ \mu\mathrm A\times\frac{3122\times220.8}{8397}\ \Omega=2.46\ \mathrm{mV}.$$

A required margin of 1.0 mV narrows the window to $0.606<\alpha<0.621$.

With $\alpha^*$ and $I_2$ held fixed, correct signs require $29.53<I_1<30.79\ \mu$A, an error between $-1.6\%$ and $+2.6\%$ of the nominal current. The current ratio needs as much care as the divider.

The tangent condition gives a best $I_1$ of $26.8\ \mu$A, or $0.536\,I_2$. With $\alpha$ reset, the margin there is 2.51 mV, about 2% above that at $30\ \mu$A, so the optimum is flat. For $I_2=5\ \mu$A the best ratio is 0.577, close to $1/\sqrt3$.

Now let $R_P$ vary by 15%, with $T_0$, $V_h$, $R_T$, both currents and $\alpha^*$ unchanged. The upper edge is 0.619 for the low-resistance cell and 0.631 for the high-resistance cell. The low-resistance cell has a smaller junction voltage and hence a smaller fractional fall of $R_A$. Its antiparallel margin is 0.83 mV, which no longer meets a 1.0 mV requirement. A shared $\alpha$ must be chosen for the whole spread of cells.

### 5. What the model leaves out

If $R_P$ and $R_T$ also vary with current, the conditions $D_P<0$ and $D_A>0$ still give $V_{1P}/V_{2P}<\alpha<V_{1A}/V_{2A}$, but the lower edge is no longer $1/\beta$. This window is open only if the total resistance falls by a larger fraction in the antiparallel state. It closes if the fractions are equal, and the polarity reverses if the parallel state has the larger one.

The following rough estimates keep $\alpha=0.6158$ and change one effect at a time:

- **Transistor.** The drop is taken as $V_o-\sqrt{V_o^2-2IR_TV_o}$ with overdrive $V_o=0.70$ V, so that $R_T$ is its low-current resistance. The effective resistance rises with current and raises $V_2$ by more than the amount needed to preserve the ratio. The margins become $m_P=2.98$ mV and $m_A=1.95$ mV.
- **Parallel-state bias dependence.** With $I=(V/R_P)[1+(V/2.0\ \mathrm V)^2]$, $m_P$ drops to 2.34 mV.
- **Heating.** A steady rise of 0.40 K/µW gives 1.6 K and 4.3 K in the two antiparallel reads. If $R_A$ at a given current loses 0.10% per kelvin, $m_A$ rises to 2.81 mV. If short pulses let both reads reach only the same fraction of their steady rises, the change in $m_A$ is multiplied by roughly that fraction.
- **Hot device.** Reducing $T_0$ to 100% lowers $m_A$ to 1.04 mV, the largest loss in this list.

The first three effects together give the window $0.598<\alpha<0.624$. Resetting $\alpha$ to 0.6144 then gives equal margins of 2.65 mV.

For noise, let the forward and backward tunnelling currents $I_+$ and $I_-$ be independent Poisson processes with $I_+/I_-=e^{eV/k_BT}$ and $I_+-I_-=I$. Their one-sided current noise density is $2e(I_++I_-)=2eI\coth(eV/2k_BT)$. Treating the junction as its chord resistance $R_A$, and charging a capacitor $C$ through $R=R_A+R_T$, gives the variance

$$\sigma^2=\int_0^\infty\frac{S_V\,df}{1+(2\pi fRC)^2}=\frac{S_V}{4RC},$$
$$S_V=2eIR_A^2\coth\frac{eV}{2k_BT}+4k_BTR_T .$$

For independent reads, the variance of $D$ is $\sigma_1^2+\alpha^2\sigma_2^2$. With $C=50$ fF at 300 K the result is 0.55 mV rms in the antiparallel state, so $m^*$ is about 4.5 rms values. Small fluctuations actually see the differential resistance of the junction, which is below the chord value and would give slightly less noise. The estimate also omits switch and comparator noise and the bit-line capacitance. A leakage of 1.0 nA for 10 ns lowers the held voltage by $It/C=0.20$ mV, which reduces $m_A$ by that amount.

Read disturb limits $I_2$. Take a switching rate $f_0\exp[-\Delta(1-I/I_c)]$ for the state that the current destabilizes, with $f_0=1.0$ GHz, $\Delta=60$ and a critical density of 3.0 MA/cm², hence $I_c=84.8\ \mu$A. A 10 ns second read then switches the cell with probability about $2\times10^{-10}$. The exponential makes this figure very sensitive to $\Delta$, to $I_2/I_c$ and to the assumed form of the barrier. For a single-domain layer with perpendicular uniaxial anisotropy the barrier is $\Delta(1-I/I_c)^2$, and the same $f_0$, $\Delta$ and $I_c$ then give about $4\times10^{-4}$. The value for a short pulse also depends on the magnetic relaxation time. The figure of $2\times10^{-10}$ therefore holds only for the linear law and does not show that $I_2=50\ \mu$A is a safe read current for a real cell.

The chosen parameters are rough values typical of small junctions with MgO barriers. For a barrier 1.0 nm thick, the antiparallel field at $I_2$ is 2.1 MV/cm, well below a rough breakdown scale of 10 MV/cm. Real devices break the assumption of a constant $R_T$, which here costs about 0.5 mV of antiparallel margin at fixed $\alpha$. They also lose magnetoresistance when hot. For the assumed reduction this costs about 1.4 mV of antiparallel margin at fixed $\alpha$, but only about 0.55 mV of the equal margin if $\alpha$ is reset. Such losses can combine: a hot cell with $T_0=100\%$ and $R_P$ 15% below nominal has its upper edge at 0.615, just below $\alpha^*=0.6158$, so its antiparallel state would be misread. A usable design must therefore set $\alpha$ from the actual voltage ratios over the temperature and resistance spread, with allowance for noise and comparator offset. The numerical output lists the main values used here.

## Calculated quantities

```
Diameter 60 nm; RA product 6.0 ohm um^2
T0 120 %; Vh 0.50 V; RT 1000 ohm
I1 30.0 uA; I2 50.0 uA; beta 1.6667
RP 2122.1 ohm; RA1 4495.8 ohm; RA2 4275.1 ohm
AP resistance fall RA1-RA2: 220.8 ohm
AP junction voltage at I1, I2: 134.87, 213.75 mV
P bit line V1, V2: 93.662, 156.103 mV
AP bit line V1, V2: 164.875, 263.753 mV
Window for alpha: 0.60000 to 0.62511
Window width: 0.02511; relative to lower edge 4.18 %
Equal-margin alpha: 0.61577
Equal margin m*: 2.462 mV
Window with 1.0 mV margin: 0.60641 to 0.62132
Allowed I1 at fixed alpha*, I2: 29.527 to 30.789 uA
Best I1 at fixed I2: 26.774 uA; I1/I2 0.5355
Margin at best I1, alpha retuned: 2.510 mV
Small-bias best I1/I2 at I2=5 uA: 0.5768
RP factor 0.85: upper edge 0.61930
  margins at alpha*, P and AP: 2.211, 0.829 mV
RP factor 1.15: upper edge 0.63088
  margins at alpha*, P and AP: 2.713, 4.392 mV
Rough inputs for neglected effects:
  overdrive 0.70 V; P bias scale 2.0 V
  heating 0.40 K/uW; AP resistance loss 0.10 %/K
Margins at original alpha*, P and AP:
  transistor: 2.976, 1.948 mV
  P bias: 2.344, 2.462 mV
  heating: 2.462, 2.807 mV
  hot, T0=100%: 2.462, 1.039 mV
  first three combined: 2.858, 2.293 mV
Combined window: 0.59765 to 0.62443
Combined, retuned alpha 0.61444: margin 2.647 mV
AP heating at I1, I2: 1.62, 4.28 K
Noise inputs: 300 K; capacitor 50 fF
AP difference noise, rms: 0.552 mV; m*/noise 4.46
Leakage 1.0 nA for 10 ns: droop 0.200 mV
Critical current density 3.0 MA/cm^2; current 84.8 uA
Stability factor 60; attempt rate 1.0 GHz
Disturb probability per second read: 2.01e-10
Barrier 1.0 nm; AP field at I2 2.14 MV/cm
```
